# Why one trap per 100,000 sites can halve an interstitial's diffusion: a numerical check

```python
"""Slowing of a dilute interstitial by saturable traps in local equilibrium.

Result under test: D_eff = D / R,  R = 1 + x*K/(1 + K*c)**2,
  x = trap sites per interstitial site, K = exp(E_b / kT),
  c = occupied fraction of ordinary sites, D = trap-free diffusivity.
For x = 1e-5, E_b = 0.60 eV, T = 600 K and K*c << 1, R is about 2.1.
Example: hydrogen in boron-doped silicon, with rough parameters; E_b is an
assumed value, so R is not a prediction for the real material.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

k_ev = const.k / const.e
temperature, binding, x = 600.0, 0.60, 1e-5
kT = k_ev * temperature
K = np.exp(binding / kT)
s = x * K


def slowing(c):
    return 1 + s / (1 + K * c) ** 2


R0 = slowing(0.0)
assert abs(R0 - 2.1) < 0.05

# Occupancy law against an exact canonical sum over all arrangements.
n_trap, n_atom = 1000, 2000
n_ord = int(round(n_trap / x)) - n_trap


def log_binomial(n, j):
    return gammaln(n + 1) - gammaln(j + 1) - gammaln(n - j + 1)


j = np.arange(n_trap + 1)
logw = (log_binomial(n_trap, j) + log_binomial(n_ord, n_atom - j)
        + j * np.log(K))
weight = np.exp(logw - logw.max())
theta_sum = (weight @ j) / weight.sum() / n_trap


def balance(theta):
    free = (n_atom - n_trap * theta) / n_ord
    return theta - K * free / (1 + K * free)


theta_law = brentq(balance, 0.0, 1.0)
assert abs(theta_sum / theta_law - 1) < 2e-3  # finite-number fluctuations

# Single walker on a periodic cubic lattice: D from the lowest Bloch mode.
L = 8
n_sites = L ** 3
trap_sites = np.random.default_rng(4).choice(n_sites, 3, replace=False)
x_cell = len(trap_sites) / n_sites
K_cell = s / x_cell
rate = np.ones(n_sites)
rate[trap_sites] = 1 / K_cell
wave = 0.002
hop = np.zeros((n_sites, n_sites), complex)
for site in range(n_sites):
    pos = np.array(np.unravel_index(site, (L, L, L)))
    for axis in range(3):
        for step in (-1, 1):
            new = pos.copy()
            new[axis] = (new[axis] + step) % L
            other = np.ravel_multi_index(tuple(new), (L, L, L))
            phase = np.exp(1j * wave * step) if axis == 0 else 1.0
            hop[site, other] += phase
root = np.sqrt(rate)
generator = root[:, None] * (6 * np.eye(n_sites) - hop) * root[None, :]
R_walk = wave ** 2 / np.linalg.eigvalsh(generator)[0]
R_walk_law = 1 + x_cell * (K_cell - 1)
assert abs(R_walk / R_walk_law - 1) < 2e-3  # finite wavelength


# Nonlinear diffusion with trapping; length and D set to one.
# u = K*c; release = trap release rate in units D/length**2.
def measured_slowing(u0, release, cells=50):
    h = 1 / cells
    mode = np.cos(np.pi * (np.arange(cells) + 0.5) * h)
    q2 = (2 / h * np.sin(np.pi * h / 2)) ** 2

    def rhs(t, y):
        u, theta = y[:cells], y[cells:]
        flux = np.zeros(cells + 1)
        flux[1:-1] = -np.diff(u) / h
        dtheta = release * (u * (1 - theta) - theta)
        return np.concatenate((-np.diff(flux) / h - s * dtheta, dtheta))

    u_start = u0 * (1 + 0.02 * mode)
    start = np.concatenate((u_start, u_start / (1 + u_start)))
    sol = solve_ivp(rhs, (0, 0.25), start, method="BDF",
                    t_eval=[0.05, 0.25], rtol=1e-8, atol=1e-10 * u0)
    assert sol.success
    amp = mode @ sol.y[:cells]
    return q2 / (np.log(amp[0] / amp[1]) / 0.2)


R_half = measured_slowing(1.0, 1e4)
assert abs(R_half / slowing(1 / K) - 1) < 3e-3
R_slow = measured_slowing(1e-3, 0.01)
assert abs(R_slow - 1) < 0.05  # early decay of free atoms only

# Worked example, lengths in cm unless named otherwise.
site_density = 5e22
trap_density = x * site_density
prefactor, barrier = 1e-2, 0.5
thickness = 1e-4
c_free = 1e-8
D = prefactor * np.exp(-barrier / kT)
R_ex = slowing(c_free)
D_eff = D / R_ex
trapped = x * K * c_free / (1 + K * c_free)
total = c_free + trapped
c_limit = (np.sqrt(s / 1.05) - 1) / K
assert abs(slowing(c_limit) - 2.05) < 1e-9
T_cross = binding / (k_ev * np.log(1 / x))
assert abs(x * np.exp(binding / (k_ev * T_cross)) - 1) < 1e-9

# Capture by an absorbing sphere, Coulomb attraction left out:
# flux = D*c_far / diffusion resistance.
radius = 0.25e-7
resistance = quad(lambda v: 1 / (4 * np.pi * radius * v ** 2),
                  1, np.inf)[0]
capture = D * trap_density / resistance
assert abs(capture / (4 * np.pi * radius * D * trap_density) - 1) < 1e-8
release_rate = capture / s
release_scaled = release_rate * thickness ** 2 / D
R_finite = measured_slowing(K * c_free, release_scaled)
assert abs(R_finite / R_ex - 1) < 5e-3

# Size of neglected effects.
R_multi = 1 + s * 4 / 2  # 4 bonds per boron, 2 bonds per silicon
R_entropy = (1 + s / np.e, 1 + s * np.e)
R_energy = [1 + x * np.exp((binding + d) / kT) for d in (-0.05, 0.05)]
eps_r = 11.7
coulomb_nm = const.e / (4 * np.pi * const.epsilon_0 * eps_r * kT) * 1e9
debye_nm = np.sqrt(eps_r * const.epsilon_0 * kT
                   / (const.e * trap_density * 1e6)) * 1e9


def tail(r):
    u = coulomb_nm / r * np.exp(-r / debye_nm)
    return 4 * np.pi * r ** 2 * (np.expm1(u) - u)


cut_nm = 0.4
tail_volume = (quad(tail, cut_nm, 5)[0] + quad(tail, 5, 20 * debye_nm)[0])
tail_weight = trap_density * 1e-21 * tail_volume


def holes(c):
    return trap_density - site_density * (c + s * c / (1 + K * c))


dc = 1e-3 * c_free
dlnp = (np.log(holes(c_free + dc)) - np.log(holes(c_free - dc))) / (2 * dc)
field_factor = 1 - c_free * dlnp
field_law = 1 + site_density * c_free * R_ex / holes(c_free)
assert abs(field_factor - field_law) < 1e-6
band_density = 3e19 * (temperature / 300) ** 1.5
gap = 1.0
n_intrinsic = band_density * np.exp(-gap / (2 * kT))
wavenumber = 1000.0
quantum = const.h * const.c * wavenumber * 100 / const.e
wigner = 1 + (quantum / kT) ** 2 / 24

print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"binding energy: {binding:.2f} eV; trap site fraction: {x:.0e}")
print(f"E_b/kT: {binding/kT:.3f}; K: {K:.4e}; x*K: {s:.4f}")
print(f"slowing factor R, empty traps: {R0:.4f}")
print(f"canonical sum, trap occupancy: {theta_sum:.5f}")
print(f"occupancy law, same case: {theta_law:.5f}")
print(f"lattice walk: x {x_cell:.5f}, K {K_cell:.2f}")
print(f"lattice walk R: {R_walk:.4f}; formula: {R_walk_law:.4f}")
print(f"time integration R, half-filled traps: {R_half:.4f}")
print(f"formula R, half-filled traps: {slowing(1/K):.4f}")
print(f"early free-atom slowing, very slow exchange: {R_slow:.4f}")
for c in (1e-8, 1e-6, 1e-5, 1e-4):
    print(f"free occupancy {c:.0e}: trap filling "
          f"{K*c/(1+K*c):.4f}, R {slowing(c):.4f}")
print(f"free occupancy where R = 2.05: {c_limit:.3e}")
print(f"same limit as density: {c_limit*site_density:.2e} cm^-3")
print(f"temperature where x*K = 1: {T_cross:.1f} K")
for T in (500, 700):
    print(f"R at {T} K, empty traps: "
          f"{1+x*np.exp(binding/(k_ev*T)):.3f}")
print(f"site density (rough): {site_density:.1e} cm^-3")
print(f"trap density: {trap_density:.1e} cm^-3")
print(f"prefactor (rough): {prefactor:.2f} cm2/s; barrier: {barrier} eV")
print(f"layer thickness: {thickness*1e4:.1f} um")
print(f"example free occupancy: {c_free:.0e}; R: {R_ex:.4f}")
print(f"total hydrogen: {total*site_density:.3e} cm^-3")
print(f"trapped share of hydrogen: {100*trapped/total:.2f} %")
print(f"D: {D:.3e} cm2/s; D_eff: {D_eff:.3e} cm2/s")
print(f"thickness^2/D: {1e3*thickness**2/D:.2f} ms")
print(f"thickness^2/D_eff: {1e3*thickness**2/D_eff:.2f} ms")
print(f"capture radius (rough): {radius*1e7:.2f} nm")
print(f"capture time: {1e6/capture:.2f} us")
print(f"release time: {1e6/release_rate:.2f} us")
print(f"R with finite exchange rate: {R_finite:.4f}")
print(f"R with 4 trap sites per B, 2 sites per Si: {R_multi:.3f}")
print(f"R, binding entropy -1/+1 k_B: "
      f"{R_entropy[0]:.3f} / {R_entropy[1]:.3f}")
print(f"R, binding energy -0.05/+0.05 eV: "
      f"{R_energy[0]:.3f} / {R_energy[1]:.3f}")
print(f"relative permittivity (rough): {eps_r}")
print(f"Coulomb length: {coulomb_nm:.2f} nm; Debye: {debye_nm:.2f} nm")
print(f"Coulomb tail beyond {cut_nm} nm, integral * trap density: {tail_weight:.3f}")
print(f"field factor on hydrogen flux: {field_factor:.5f}")
print(f"band state density (rough): {band_density:.2e} cm^-3")
print(f"gap at 600 K (rough): {gap:.1f} eV")
print(f"intrinsic carriers: {n_intrinsic:.2e} cm^-3")
print(f"intrinsic carriers/acceptors: {n_intrinsic/trap_density:.4f}")
print(f"holes/band state density: {holes(c_free)/band_density:.4f}")
print(f"barrier wavenumber (rough): {wavenumber:.0f} cm^-1")
print(f"Wigner tunnelling factor on D: {wigner:.3f}")
print("all assertions hold")
```

It prints:

```
temperature: 600 K; kT: 0.05170 eV
binding energy: 0.60 eV; trap site fraction: 1e-05
E_b/kT: 11.605; K: 1.0959e+05; x*K: 1.0959
slowing factor R, empty traps: 2.0959
canonical sum, trap occupancy: 0.60470
occupancy law, same case: 0.60462
lattice walk: x 0.00586, K 187.04
lattice walk R: 2.0901; formula: 2.0901
time integration R, half-filled traps: 1.2741
formula R, half-filled traps: 1.2740
early free-atom slowing, very slow exchange: 1.0046
free occupancy 1e-08: trap filling 0.0011, R 2.0935
free occupancy 1e-06: trap filling 0.0988, R 1.8901
free occupancy 1e-05: trap filling 0.5229, R 1.2495
free occupancy 1e-04: trap filling 0.9164, R 1.0077
free occupancy where R = 2.05: 1.974e-07
same limit as density: 9.87e+15 cm^-3
temperature where x*K = 1: 604.8 K
R at 500 K, empty traps: 12.162
R at 700 K, empty traps: 1.209
site density (rough): 5.0e+22 cm^-3
trap density: 5.0e+17 cm^-3
prefactor (rough): 0.01 cm2/s; barrier: 0.5 eV
layer thickness: 1.0 um
example free occupancy: 1e-08; R: 2.0935
total hydrogen: 1.047e+15 cm^-3
trapped share of hydrogen: 52.26 %
D: 6.312e-07 cm2/s; D_eff: 3.015e-07 cm2/s
thickness^2/D: 15.84 ms
thickness^2/D_eff: 33.17 ms
capture radius (rough): 0.25 nm
capture time: 10.09 us
release time: 11.05 us
R with finite exchange rate: 2.0971
R with 4 trap sites per B, 2 sites per Si: 3.192
R, binding entropy -1/+1 k_B: 1.403 / 3.979
R, binding energy -0.05/+0.05 eV: 1.417 / 3.882
relative permittivity (rough): 11.7
Coulomb length: 2.38 nm; Debye: 8.18 nm
Coulomb tail beyond 0.4 nm, integral * trap density: 0.120
field factor on hydrogen flux: 1.00210
band state density (rough): 8.49e+19 cm^-3
gap at 600 K (rough): 1.0 eV
intrinsic carriers: 5.36e+15 cm^-3
intrinsic carriers/acceptors: 0.0107
holes/band state density: 0.0059
barrier wavenumber (rough): 1000 cm^-1
Wigner tunnelling factor on D: 1.240
all assertions hold
```
